**Inverting the upper LO-phonon–plasmon mode of n-type GaAs**

For an upper coupled mode ω₊ above the LO frequency ω_L, the screened plasma frequency obeys ω_p² = ω₊²(ω₊² − ω_L²)/(ω₊² − ω_T²), and the lower mode obeys ω₋² = ω_T²(ω₊² − ω_L²)/(ω₊² − ω_T²), where ω_T is the TO frequency. The carrier density is n = ε₀ε∞mω_p²/e², with effective mass m and high-frequency dielectric constant ε∞. The program asserts these formulas, their slopes and the electrons' share of kinetic energy against numerical zeros of the dielectric function and diagonalized equations of motion at six densities. It also asserts the finite-wavevector response against a direct Lindhard integral, the temperature independence of the parabolic long-wavelength limit, and the weak-damping limit of the spectral peaks. For ω₊ = 400 cm⁻¹ and rough GaAs parameters, the output gives n = 1.10 × 10¹⁸ cm⁻³ and ω₋ = 246.7 cm⁻¹. At 300 K, nonparabolicity alone changes the inferred density by +11.4 %, the finite wavevector of 1064 nm backscattering alone by −8.9 %, and both together by +2.9 %. The effect of collisional damping, treated separately, depends on the light-scattering mechanism. If the measured peak is that of the total-field fluctuation spectrum (1 + n_B) Im(−1/ε), with n_B the Bose occupation, damping changes the inferred density by +0.9 %.

## Verification by program

```python
"""Coupled LO-phonon-plasmon modes of n-type GaAs.
Result under test: with X = (upper mode)^2, L = LO^2, T = TO^2,
  plasma frequency squared = X (X-L)/(X-T),  (lower mode)^2 = T (X-L)/(X-T),
  density = eps0 * eps_inf * mass * (plasma frequency)^2 / e^2.
Frequencies are wavenumbers in cm^-1 unless a name says SI.
The size of nonparabolicity, finite wavevector, temperature and damping
is computed for the same measured upper frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0
TO_FREQ, LO_FREQ, EPS_INF, MASS_RATIO = 268.0, 292.0, 10.9, 0.067
UPPER = 400.0
GAP_EV, TEMP, MOBILITY, PHONON_DAMP = 1.42, 300.0, 2500.0, 3.0
INDEX, LASER_NM = 3.5, 1064.0
mass = MASS_RATIO * const.m_e
T, L = TO_FREQ**2, LO_FREQ**2
to_si = 2 * np.pi * const.c * 100          # cm^-1 -> rad/s
density_per_p = to_si**2 * eps0 * EPS_INF * mass / e**2   # m^-3 per cm^-2


# ---- derived formulas -------------------------------------------------
def plasma_sq(freq):
    return freq**2 * (freq**2 - L) / (freq**2 - T)


def lower_from_upper(freq):
    return np.sqrt(T * (freq**2 - L) / (freq**2 - T))


def plasma_slope(freq):
    return 1 + T * (L - T) / (freq**2 - T)**2


def log_density_slope(freq):
    return 2 * freq * plasma_slope(freq) / plasma_sq(freq)


def lower_slope(freq):
    return freq / lower_from_upper(freq) * T * (L - T) / (freq**2 - T)**2


def electron_share(freq):
    return (freq**2 - L) / (freq**2 - lower_from_upper(freq)**2)


# ---- independent road 1: zeros of the dielectric function --------------
def eps_local(freq, density):
    w = freq * to_si
    drude = density * e**2 / (eps0 * EPS_INF * mass * w**2)
    return 1 + (L - T) / (T - freq**2) - drude


def numerical_modes(density):
    low = brentq(eps_local, 1e-2, TO_FREQ * (1 - 1e-9), args=(density,),
                 xtol=1e-11, rtol=1e-14)
    high = brentq(eps_local, LO_FREQ, 5000.0, args=(density,),
                  xtol=1e-11, rtol=1e-14)
    return low, high


# ---- independent road 2: equations of motion of ions and electrons -----
def mechanical_modes(density):
    # Pair density and reduced mass are arbitrary; the ionic charge is
    # set by the LO-TO splitting.
    pairs, ion_mass = 2.0e28, 6.0e-26
    ion_charge = np.sqrt((L - T) * to_si**2 * eps0 * EPS_INF
                         * ion_mass / pairs)
    matrix = np.zeros((2, 2))
    for column, (ion, electron) in enumerate([(1.0, 0.0), (0.0, 1.0)]):
        polarization = pairs * ion_charge * ion - density * e * electron
        field = -polarization / (eps0 * EPS_INF)
        ion_acc = -T * to_si**2 * ion + ion_charge * field / ion_mass
        electron_acc = -e * field / mass
        matrix[:, column] = [-ion_acc, -electron_acc]
    values, vectors = np.linalg.eig(matrix)
    order = np.argsort(values)
    upper_vector = vectors[:, order[1]]
    kinetic = np.array([pairs * ion_mass, density * mass]) * upper_vector**2
    return np.sqrt(values[order]) / to_si, kinetic[1] / kinetic.sum()


for density in [1e22, 1e23, 5e23, 1e24, 3e24, 1e25]:
    low, high = numerical_modes(density)
    assert abs(plasma_sq(high) * density_per_p / density - 1) < 1e-7
    assert abs(plasma_sq(low) * density_per_p / density - 1) < 1e-7
    assert abs(lower_from_upper(high) - low) < 1e-5
    modes, share = mechanical_modes(density)
    assert np.allclose(modes, [low, high], rtol=1e-7)
    assert abs(share - electron_share(high)) < 1e-6
    step = 1e-4
    low_a, high_a = numerical_modes(density * (1 - step))
    low_b, high_b = numerical_modes(density * (1 + step))
    assert high_b > high_a and low_b > low_a
    slope = np.log((1 + step) / (1 - step)) / (high_b - high_a)
    assert abs(slope / log_density_slope(high) - 1) < 1e-3
    slope = (low_b - low_a) / (high_b - high_a)
    assert abs(slope / lower_slope(high) - 1) < 1e-3
assert plasma_sq(0.5 * (TO_FREQ + LO_FREQ)) < 0

p0 = plasma_sq(UPPER)
n0 = p0 * density_per_p
lower0 = lower_from_upper(UPPER)

# ---- electron response with band shape, temperature and wavevector -----
alpha = (1 - MASS_RATIO)**2 / (GAP_EV * e)     # 1/J, two-band estimate
q_raman = 4 * np.pi * INDEX / (LASER_NM * 1e-9)
points = 20000
root_energy = (np.arange(points) + 0.5) / points   # sqrt(eV), up to 1 eV
energy = root_energy**2 * e
energy_weight = 2 * root_energy * e / points


def band(energies, nonpar):
    k = np.sqrt(2 * mass * energies * (1 + nonpar * energies)) / hbar
    speed = hbar * k / (mass * (1 + 2 * nonpar * energies))
    return k, speed


def kinetic_density(mu, temp, nonpar):
    k, speed = band(energy, nonpar)
    states = k**2 / (np.pi**2 * hbar * speed)
    return np.sum(expit((mu * e - energy) / (kB * temp))
                  * states * energy_weight)


def electron_chi(freq, q, mu, temp, nonpar):
    k, speed = band(energy, nonpar)
    states = k**2 / (np.pi**2 * hbar * speed)
    arg = (mu * e - energy) / (kB * temp)
    minus_df = expit(arg) * expit(-arg) / (kB * temp)
    x = freq * to_si / (q * speed)
    large = x > 30
    safe = np.where(large, 2.0, x)
    factor = np.where(large,
                      -(1 / (3 * x**2) + 1 / (5 * x**4) + 1 / (7 * x**6)),
                      1 - safe / 2 * np.log(np.abs((safe + 1) / (safe - 1))))
    total = np.sum(minus_df * states * factor * energy_weight)
    return e**2 / (eps0 * EPS_INF * q**2) * total


def eps_kinetic(freq, q, mu, temp, nonpar):
    return (1 + (L - T) / (T - freq**2)
            + electron_chi(freq, q, mu, temp, nonpar))


def invert_kinetic(q, temp, nonpar):
    mu = brentq(lambda m: eps_kinetic(UPPER, q, m, temp, nonpar),
                -0.1, 0.4, xtol=1e-13)
    low = brentq(lambda f: eps_kinetic(f, q, mu, temp, nonpar),
                 0.6 * TO_FREQ, TO_FREQ * (1 - 1e-6), xtol=1e-9)
    return kinetic_density(mu, temp, nonpar), low, mu


q_small = 1e3
# A parabolic band at vanishing wavevector must not feel temperature.
for temp in [50.0, 300.0, 600.0]:
    n_check, low_check, _ = invert_kinetic(q_small, temp, 0.0)
    assert abs(n_check / n0 - 1) < 1e-5
    assert abs(low_check - lower0) < 1e-3
# Degenerate leading correction 1 + (3/5)(q vF / omega)^2.
q_test = q_raman / 3
n_check, _, _ = invert_kinetic(q_test, 10.0, 0.0)
speed_check = hbar * (3 * np.pi**2 * n_check)**(1 / 3) / mass
expected = 0.6 * (q_test * speed_check / (UPPER * to_si))**2
assert abs((n0 / n_check - 1) / expected - 1) < 0.02

n_band, low_band, mu_band = invert_kinetic(q_small, TEMP, alpha)
n_q, low_q, mu_q = invert_kinetic(q_raman, TEMP, 0.0)
n_both, low_both, mu_both = invert_kinetic(q_raman, TEMP, alpha)


def lindhard_chi(freq, q, mu, temp, nonpar):
    """Direct two-dimensional integral over the occupied states."""
    def energy_of(k_squared):
        kin = hbar**2 * k_squared / (2 * mass)
        return (np.sqrt(1 + 4 * nonpar * kin) - 1) / (2 * nonpar)
    k_max = band(np.array(0.6 * e), nonpar)[0]
    node, weight = np.polynomial.legendre.leggauss(240)
    k = (0.5 * k_max * (node + 1))[:, None]
    wk = (0.5 * k_max * weight)[:, None]
    cosine, wc = np.polynomial.legendre.leggauss(60)
    start = energy_of(k**2)
    gain = energy_of(k**2 + q**2 + 2 * k * q * cosine) - start
    occ = expit((mu * e - start) / (kB * temp))
    quantum = hbar * freq * to_si
    integrand = k**2 * occ * 2 * gain / (gain**2 - quantum**2)
    total = np.sum(wk * wc * integrand) / (2 * np.pi**2)
    return e**2 / (eps0 * EPS_INF * q**2) * total


for freq in [UPPER, low_both]:
    direct = lindhard_chi(freq, q_raman, mu_both, TEMP, alpha)
    semi = electron_chi(freq, q_raman, mu_both, TEMP, alpha)
    assert abs(direct / semi - 1) < 5e-3

# Electron energy at which the speed equals the lower mode's phase velocity
phase_speed = low_both * to_si / q_raman
top_speed = 1 / np.sqrt(2 * mass * alpha)
assert phase_speed < top_speed
landau_energy = (1 / np.sqrt(1 - (phase_speed / top_speed)**2) - 1) / (2 * alpha)
assert abs(band(landau_energy, alpha)[1] / phase_speed - 1) < 1e-9
landau_occ = expit((mu_both * e - landau_energy) / (kB * TEMP))

# ---- collisional damping: peaks of the total-field fluctuation spectrum --
gamma = e / (mass * MOBILITY * 1e-4) / to_si


def spectrum(freq, p, electron_damp, phonon_damp):
    eps = (1 + (L - T) / (T - freq**2 - 1j * freq * phonon_damp)
           - p / (freq**2 + 1j * freq * electron_damp))
    bose = 1 / np.expm1(hbar * freq * to_si / (kB * TEMP))
    return (1 + bose) * (-1 / eps).imag


def peak(p, electron_damp, phonon_damp, left, right):
    grid = np.linspace(left, right, 2001)
    best = np.argmax(spectrum(grid, p, electron_damp, phonon_damp))
    assert 0 < best < len(grid) - 1
    found = minimize_scalar(
        lambda f: -spectrum(f, p, electron_damp, phonon_damp),
        bounds=(grid[best - 1], grid[best + 1]), method="bounded",
        options={"xatol": 1e-7})
    return found.x


assert abs(peak(p0, 1.0, 0.5, 300, 550) - UPPER) < 0.02
assert abs(peak(p0, 1.0, 0.5, 200, 267) - lower0) < 0.02
peak_up = peak(p0, gamma, PHONON_DAMP, 300, 550)
p_damped = brentq(lambda p: peak(p, gamma, PHONON_DAMP, 300, 550) - UPPER,
                  0.8 * p0, 1.3 * p0, xtol=1e-3)
n_damped = p_damped * density_per_p
low_damped = peak(p_damped, gamma, PHONON_DAMP, 200, 267)

# ---- printed numbers -----------------------------------------------------
k_fermi = (3 * np.pi**2 * n0)**(1 / 3)
fermi_ev = hbar**2 * k_fermi**2 / (2 * mass) / e
v_fermi = hbar * k_fermi / mass
mev = to_si * hbar / e * 1e3
print(f"input TO, LO: {TO_FREQ:.0f}, {LO_FREQ:.0f} cm^-1")
print(f"input eps_inf: {EPS_INF}; mass: {MASS_RATIO} m0")
print(f"input upper mode: {UPPER:.0f} cm^-1")
print(f"TO^2, LO^2, upper^2: {T:.0f}, {L:.0f}, {UPPER**2:.0f} cm^-2")
print(f"upper^2-LO^2: {UPPER**2-L:.0f} cm^-2")
print(f"upper^2-TO^2: {UPPER**2-T:.0f} cm^-2")
print(f"ratio of these differences: {(UPPER**2-L)/(UPPER**2-T):.5f}")
print(f"plasma frequency squared: {p0:.0f} cm^-2")
print(f"plasma frequency: {np.sqrt(p0):.2f} cm^-1")
print(f"plasma frequency SI: {np.sqrt(p0)*to_si:.4e} rad/s")
print(f"carrier density: {n0*1e-6:.4e} cm^-3 = {n0:.4e} m^-3")
print(f"lower mode: {lower0:.2f} cm^-1 = {lower0*mev:.2f} meV")
print(f"density if upper taken as plasma: "
      f"{UPPER**2*density_per_p*1e-6:.4e} cm^-3")
print(f"relative excess of that: {100*(UPPER**2/p0-1):.1f} %")
print(f"slope d(plasma^2)/d(upper^2): {plasma_slope(UPPER):.4f}")
print(f"density change per 1 cm^-1: {100*log_density_slope(UPPER):.3f} %")
print(f"lower shift per 1 cm^-1 of upper: {lower_slope(UPPER):.4f} cm^-1")
print(f"electron energy share, upper mode: {electron_share(UPPER):.3f}")
for freq in [295.0, 300.0, 350.0, 500.0, 700.0]:
    print(f"upper {freq:.0f} cm^-1: n {plasma_sq(freq)*density_per_p*1e-6:.3e}"
          f" cm^-3, lower {lower_from_upper(freq):.1f} cm^-1,"
          f" dn/n per cm^-1 {100*log_density_slope(freq):.2f} %")
print(f"input T: {TEMP:.0f} K; kT: {kB*TEMP/e*1e3:.2f} meV")
print(f"Fermi energy (parabolic, 0 K): {fermi_ev*1e3:.1f} meV")
print(f"Fermi wavevector: {k_fermi*1e-9:.4f} nm^-1")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"input gap: {GAP_EV} eV; alpha: {alpha*e:.3f} 1/eV")
print(f"nonparabolic, q=0: n {n_band*1e-6:.4e} cm^-3 "
      f"({100*(n_band/n0-1):+.1f} %), lower {low_band:.2f} cm^-1")
print(f"optical mass there: {MASS_RATIO*n_band/n0:.4f} m0")
print(f"input laser: {LASER_NM:.0f} nm; index: {INDEX}")
print(f"Raman wavevector: {q_raman*1e-9:.4f} nm^-1")
print(f"q*vF/upper: {q_raman*v_fermi/(UPPER*to_si):.3f}; "
      f"q*vF/lower: {q_raman*v_fermi/(lower0*to_si):.3f}")
print(f"finite q, parabolic: n {n_q*1e-6:.4e} cm^-3 "
      f"({100*(n_q/n0-1):+.1f} %), lower {low_q:.2f} cm^-1")
print(f"finite q, nonparabolic: n {n_both*1e-6:.4e} cm^-3 "
      f"({100*(n_both/n0-1):+.1f} %), lower {low_both:.2f} cm^-1")
print(f"chemical potential there: {mu_both*1e3:.1f} meV")
print(f"Landau-resonant electron energy, lower mode: "
      f"{landau_energy/e*1e3:.0f} meV, occupation {landau_occ:.1e}")
print(f"input mobility: {MOBILITY:.0f} cm^2/Vs")
print(f"electron damping: {gamma:.1f} cm^-1")
print(f"input phonon damping: {PHONON_DAMP:.0f} cm^-1")
print(f"damped upper peak at unchanged density: {peak_up:.2f} cm^-1")
print(f"damped inversion: n {n_damped*1e-6:.4e} cm^-3 "
      f"({100*(n_damped/n0-1):+.1f} %), lower peak {low_damped:.2f} cm^-1")
print("tests ok")
```

Running it gives:

```
input TO, LO: 268, 292 cm^-1
input eps_inf: 10.9; mass: 0.067 m0
input upper mode: 400 cm^-1
TO^2, LO^2, upper^2: 71824, 85264, 160000 cm^-2
upper^2-LO^2: 74736 cm^-2
upper^2-TO^2: 88176 cm^-2
ratio of these differences: 0.84758
plasma frequency squared: 135612 cm^-2
plasma frequency: 368.26 cm^-1
plasma frequency SI: 6.9367e+13 rad/s
carrier density: 1.1041e+18 cm^-3 = 1.1041e+24 m^-3
lower mode: 246.73 cm^-1 = 30.59 meV
density if upper taken as plasma: 1.3027e+18 cm^-3
relative excess of that: 18.0 %
slope d(plasma^2)/d(upper^2): 1.1242
density change per 1 cm^-1: 0.663 %
lower shift per 1 cm^-1 of upper: 0.2013 cm^-1
electron energy share, upper mode: 0.754
upper 295 cm^-1: n 8.208e+16 cm^-3, lower 91.2 cm^-1, dn/n per cm^-1 30.30 %
upper 300 cm^-1: n 1.909e+17 cm^-3, lower 136.8 cm^-1, dn/n per cm^-1 10.03 %
upper 350 cm^-1: n 7.329e+17 cm^-3, lower 229.7 cm^-1, dn/n per cm^-1 1.07 %
upper 500 cm^-1: n 1.882e+18 cm^-3, lower 257.7 cm^-1, dn/n per cm^-1 0.45 %
upper 700 cm^-1: n 3.861e+18 cm^-3, lower 263.7 cm^-1, dn/n per cm^-1 0.30 %
input T: 300 K; kT: 25.85 meV
Fermi energy (parabolic, 0 K): 58.1 meV
Fermi wavevector: 0.3198 nm^-1
Fermi velocity: 5.525e+05 m/s
input gap: 1.42 eV; alpha: 0.613 1/eV
nonparabolic, q=0: n 1.2295e+18 cm^-3 (+11.4 %), lower 246.73 cm^-1
optical mass there: 0.0746 m0
input laser: 1064 nm; index: 3.5
Raman wavevector: 0.0413 nm^-1
q*vF/upper: 0.303; q*vF/lower: 0.491
finite q, parabolic: n 1.0055e+18 cm^-3 (-8.9 %), lower 251.98 cm^-1
finite q, nonparabolic: n 1.1364e+18 cm^-3 (+2.9 %), lower 250.70 cm^-1
chemical potential there: 44.0 meV
Landau-resonant electron energy, lower mode: 490 meV, occupation 3.3e-08
input mobility: 2500 cm^2/Vs
electron damping: 55.7 cm^-1
input phonon damping: 3 cm^-1
damped upper peak at unchanged density: 398.62 cm^-1
damped inversion: n 1.1142e+18 cm^-3 (+0.9 %), lower peak 245.39 cm^-1
tests ok
```
